# Interface-trap density from low- and high-frequency capacitance: examination question: verification in Python

```python
"""High-low frequency capacitance method for interface traps.
Result under test, for capacitances per area at one dc bias in depletion:
    D_it = (C_ox/q^2) * [cL/(1-cL) - cH/(1-cH)]
cL, cH : low- and high-frequency capacitance divided by oxide capacitance C_ox
D_it   : interface traps per area and energy; q : elementary charge
The test road solves charge balance for the gate charge at nearby voltages.
Internal units: cm, V, s, C, F; energies in eV from midgap at the surface.
psi is the downward band bending of p-type silicon.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, trapezoid
from scipy.linalg import solve_banded
from scipy.optimize import brentq

q = const.e
eps0 = const.epsilon_0 / 100.0
temperature = 300.0
vt = const.k * temperature / q

# Given data and rough typical material parameters
thickness_nm = 10.0
c_low, c_high = 0.50, 0.40
eps_ox, eps_si = 3.9 * eps0, 11.7 * eps0
n_intrinsic, gap = 1.0e10, 1.12
doping = 2.0e17
cross_section, thermal_speed = 1.0e-16, 1.0e7
f_low, f_high = 1.0, 1.0e6
c_ox = eps_ox / (thickness_nm * 1e-7)


def extract_density(low, high, oxide=c_ox):
    return oxide / q * (low / (1 - low) - high / (1 - high))


def silicon_charge(psi, acceptors=doping):
    u = psi / vt
    minority = n_intrinsic**2 / acceptors
    total = (acceptors * (np.exp(-u) + u - 1)
             + minority * (np.exp(u) - u - 1))
    return -np.sign(psi) * np.sqrt(2 * eps_si * q * vt * max(total, 0.0))


def silicon_capacitance(psi, acceptors=doping):
    h = 1e-5
    return -(silicon_charge(psi + h, acceptors)
             - silicon_charge(psi - h, acceptors)) / (2 * h)


phi_f = vt * np.log(doping / n_intrinsic)
levels = np.linspace(-gap / 2, gap / 2, 2001)


def trap_charge(psi, density):
    fermi = psi - phi_f
    occupancy = 1 / (1 + np.exp((levels - fermi) / vt))
    return -q * trapezoid(density * occupancy, levels)


def gate_charge(voltage, density, frozen=None):
    def balance(psi):
        traps = trap_charge(psi, density) if frozen is None else frozen
        return c_ox * (voltage - psi) + silicon_charge(psi) + traps
    psi = brentq(balance, -0.5, 1.1, xtol=1e-14, rtol=1e-13)
    return c_ox * (voltage - psi)


def simulated_ratios(psi, density):
    """Slow and fast gate capacitances over C_ox, from charge differences."""
    traps = trap_charge(psi, density)
    bias = psi - (silicon_charge(psi) + traps) / c_ox
    h = 1e-3
    slow = (gate_charge(bias + h, density)
            - gate_charge(bias - h, density)) / (2 * h)
    fast = (gate_charge(bias + h, density, traps)
            - gate_charge(bias - h, density, traps)) / (2 * h)
    return slow / c_ox, fast / c_ox


# Main result and the band bending that belongs to the fast reading
d_it = extract_density(c_low, c_high)
s_low = c_ox * c_low / (1 - c_low)
s_high = c_ox * c_high / (1 - c_high)
c_it = s_low - s_high
assert abs(d_it / 7.2e11 - 1) < 0.01


def band_bending(acceptors):
    return brentq(lambda p: silicon_capacitance(p, acceptors) - s_high,
                  0.02, 0.70)


psi_work = band_bending(doping)

# The extracted density must reproduce both given ratios in the simulation
uniform = np.full_like(levels, d_it)
sim_low, sim_high = simulated_ratios(psi_work, uniform)
assert abs(sim_low - c_low) < 2e-4
assert abs(sim_high - c_high) < 2e-4

# Recovery of a known parabolic density, with its thermal average
d_mid, width = 3.0e11, 0.30
parabola = d_mid * (1 + (levels / width)**2)
recovery_error = 0.0
for psi in (0.25, psi_work, 0.45):
    found = extract_density(*simulated_ratios(psi, parabola))
    energy = psi - phi_f
    smeared = d_mid * (1 + (energy**2 + (np.pi * vt)**2 / 3) / width**2)
    recovery_error = max(recovery_error, abs(found / smeared - 1))
assert recovery_error < 2e-3
point_density = d_mid * (1 + ((psi_work - phi_f) / width)**2)
smear_excess = d_mid * (np.pi * vt)**2 / 3 / width**2 / point_density

# Silicon charge from a grid solution of Poisson's equation
x = np.linspace(0, 2.0e-5, 4001)
dx = x[1] - x[0]
w_dep = eps_si / s_high
profile = psi_work * np.clip(1 - x / (1.2 * w_dep), 0, None)**2
n_min = n_intrinsic**2 / doping


def space_charge(potential):
    u = potential / vt
    return q * (doping * (np.exp(-u) - 1) - n_min * (np.exp(u) - 1))


change = 1.0
for _ in range(100):
    u = profile[1:-1] / vt
    slope = -q / vt * (doping * np.exp(-u) + n_min * np.exp(u))
    residual = (profile[2:] - 2 * profile[1:-1] + profile[:-2]
                + dx**2 * space_charge(profile[1:-1]) / eps_si)
    bands = np.ones((3, len(u)))
    bands[1] = -2 + dx**2 * slope / eps_si
    step = solve_banded((1, 1), bands, -residual)
    profile[1:-1] += np.clip(step, -0.05, 0.05)
    change = np.max(np.abs(step))
    if change < 1e-11:
        break
assert change < 1e-9
grid_charge = trapezoid(space_charge(profile), x)
assert abs(grid_charge / silicon_charge(psi_work) - 1) < 1e-3

# Hand formula for band bending in depletion
psi_hand = q * doping * w_dep**2 / (2 * eps_si) + vt
assert abs(psi_hand - psi_work) < 5e-4


def trap_response(omega_tau):
    return np.log(1 + 1j * omega_tau) / (1j * omega_tau)


# Rate equation in time; unit time is tau, energy unit is kT
drive, amplitude, per_period, periods = 3.0, 0.01, 400, 6
e_grid = np.linspace(-15, 15, 801)
emission = np.exp(-e_grid)
f_equil = 1 / (1 + np.exp(e_grid))
f_now = f_equil.copy()
h_t = 2 * np.pi / drive / per_period
in_phase = out_phase = 0.0
for n in range(per_period * periods):
    holes_now = np.exp(-amplitude * np.sin(drive * n * h_t))
    angle = drive * (n + 1) * h_t
    holes_next = np.exp(-amplitude * np.sin(angle))
    rate = emission - (emission + holes_now) * f_now
    f_now = ((f_now + h_t / 2 * (rate + emission))
             / (1 + h_t / 2 * (emission + holes_next)))
    if n >= per_period * (periods - 1):
        filled = trapezoid(f_now - f_equil, e_grid) / amplitude
        in_phase += 2 * filled * np.sin(angle) / per_period
        out_phase += 2 * filled * np.cos(angle) / per_period
assert abs(in_phase - trap_response(drive).real) < 3e-3
assert abs(out_phase - trap_response(drive).imag) < 3e-3


def frequency_case(acceptors):
    """Trap time and extracted/true density at the two real frequencies."""
    psi = band_bending(acceptors)
    p_surface = acceptors * np.exp(-psi / vt)
    tau = 1 / (cross_section * thermal_speed * p_surface)
    ratios = []
    for frequency in (f_low, f_high):
        s = s_high + c_it * trap_response(2 * np.pi * frequency * tau)
        ratios.append((s / (c_ox + s)).real)
    return psi, p_surface, tau, extract_density(*ratios) / d_it


cases = {n: frequency_case(n) for n in (5e16, 1e17, doping)}
assert abs(cases[doping][3] - 1) < 0.01
assert cases[5e16][3] < 0.90
_, p_surf, tau_work, _ = cases[doping]

# Reading errors: recomputation against the linear error formula
d_low_up = extract_density(c_low + 0.01, c_high)
d_high_up = extract_density(c_low, c_high + 0.01)
tiny = 1e-5
slope_low = (extract_density(c_low + tiny, c_high)
             - extract_density(c_low - tiny, c_high)) / (2 * tiny)
slope_high = (extract_density(c_low, c_high + tiny)
              - extract_density(c_low, c_high - tiny)) / (2 * tiny)
assert abs(slope_low / (c_ox / q / (1 - c_low)**2) - 1) < 1e-6
assert abs(slope_high / (-c_ox / q / (1 - c_high)**2) - 1) < 1e-6
naive = (c_low - c_high) * c_ox / q
assert abs(naive / d_it - (1 - c_low) * (1 - c_high)) < 1e-12

# Accumulation plateau, 2 V beyond flat band, mistaken for C_ox.
# Classical carriers: degeneracy and quantum confinement lower the real
# plateau further and so make the error in the density larger.
no_traps = np.zeros_like(levels)
plateau = (gate_charge(-1.999, no_traps)
           - gate_charge(-2.001, no_traps)) / 0.002 / c_ox
d_plateau = extract_density(c_low / plateau, c_high / plateau,
                            plateau * c_ox)
assert plateau < 1 and d_plateau > d_it

# Series resistance in the fast reading
area, resistance = 1.0e-3, 50.0
omega = 2 * np.pi * f_high
device = c_high * c_ox * area
admittance = 1 / (resistance + 1 / (1j * omega * device))
c_high_res = admittance.imag / omega / (c_ox * area)
d_resistance = extract_density(c_low, c_high_res)

# False density at the onset of strong inversion, with no traps at all
psi_inv = 2 * phi_f
low_inv, _ = simulated_ratios(psi_inv, no_traps)
s_inv = eps_si / np.sqrt(2 * eps_si * (psi_inv - vt) / (q * doping))
false_density = extract_density(low_inv, s_inv / (c_ox + s_inv))
assert false_density > 5e11

# Oxide field bound (no fixed oxide charge) and tunnelling exponent
field = (abs(silicon_charge(psi_work)) + q * d_it * gap) / eps_ox
barrier, mass_ratio, breakdown = 3.1, 0.4, 10.0


def decay(z_nm):
    height = barrier - field * z_nm * 1e-7
    return 2 * np.sqrt(2 * mass_ratio * const.m_e * q * height) / const.hbar


exponent = quad(decay, 0, thickness_nm)[0] * 1e-9
assert field * 1e-6 < breakdown / 5 and exponent > 50

# Bulk dopant ionization and carrier degeneracy
n_valence, acceptor_depth = 3.0e19, 0.045
k_ion = n_valence / 4 * np.exp(-acceptor_depth / vt)
ionized = (-k_ion + np.sqrt(k_ion**2 + 4 * k_ion * doping)) / (2 * doping)

print(f"oxide thickness: {thickness_nm:.1f} nm")
print(f"ratios low, high: {c_low:.2f}, {c_high:.2f}")
print(f"relative permittivity oxide, Si: {eps_ox/eps0:.1f}, {eps_si/eps0:.1f}")
print(f"temperature: {temperature:.0f} K; kT/q: {vt*1e3:.2f} mV")
print(f"oxide capacitance: {c_ox*1e6:.4f} uF/cm2")
print(f"C_ox/q: {c_ox/q:.4e} 1/(cm2 eV)")
print(f"S_low, S_high: {s_low*1e6:.4f}, {s_high*1e6:.4f} uF/cm2")
print(f"trap capacitance: {c_it*1e6:.4f} uF/cm2")
print(f"TRAP DENSITY: {d_it:.3e} 1/(cm2 eV)")
print(f"plain subtraction gives: {naive:.3e} 1/(cm2 eV)")
print(f"simulated ratios low, high: {sim_low:.5f}, {sim_high:.5f}")
print(f"worst recovery error, parabola: {recovery_error:.1e}")
print(f"thermal smearing excess, parabola: {100*smear_excess:.2f} %")
print(f"acceptor doping: {doping:.1e} 1/cm3")
print(f"intrinsic density: {n_intrinsic:.1e} 1/cm3; gap: {gap:.2f} eV")
print(f"depletion width: {w_dep*1e7:.1f} nm")
print(f"band bending solved, by hand: {psi_work:.4f}, {psi_hand:.4f} V")
print(f"bulk Fermi potential: {phi_f:.4f} V")
print(f"probed energy from midgap: {psi_work-phi_f:.3f} eV")
print(f"cross-section: {cross_section:.0e} cm2")
print(f"thermal speed: {thermal_speed:.0e} cm/s")
print(f"surface hole density: {p_surf:.2e} 1/cm3")
print(f"trap time: {tau_work*1e3:.2f} ms")
print(f"frequencies low, high: {f_low:.0f}, {f_high:.0f} Hz")
print(f"omega*tau low: {2*np.pi*f_low*tau_work:.4f}")
print(f"omega*tau high: {2*np.pi*f_high*tau_work:.3e}")
for n, (psi, _, tau, ratio) in cases.items():
    print(f"doping {n:.0e} 1/cm3: bending {psi:.3f} V, "
          f"omega*tau high {omega*tau:.3g}, found/true {ratio:.4f}")
print(f"rate equation in, out of phase: {in_phase:.4f}, {out_phase:.4f}")
print(f"low ratio +0.01: {d_low_up:.3e} 1/(cm2 eV)")
print(f"high ratio +0.01: {d_high_up:.3e} 1/(cm2 eV)")
print(f"classical accumulation plateau at -2 V / C_ox: {plateau:.4f}")
print(f"density if plateau used as C_ox: {d_plateau:.3e} 1/(cm2 eV)")
print(f"area: {area:.0e} cm2; series resistance: {resistance:.0f} ohm")
print(f"density with resistance: {d_resistance:.3e} 1/(cm2 eV)")
print(f"inversion onset bending: {psi_inv:.3f} V")
print(f"false density there, no traps: {false_density:.2e} 1/(cm2 eV)")
print(f"oxide field bound: {field*1e-6:.2f} MV/cm")
print(f"rough breakdown field: {breakdown:.0f} MV/cm")
print(f"barrier: {barrier:.1f} eV; tunnel mass: {mass_ratio:.1f} m_e")
print(f"tunnelling exponent: {exponent:.0f}")
print(f"acceptor depth: {acceptor_depth*1e3:.0f} meV")
print(f"bulk ionized fraction: {ionized:.3f}")
print(f"Fermi potential shift from it: {vt*np.log(ionized)*1e3:.1f} mV")
print(f"valence-band density of states: {n_valence:.0e} 1/cm3")
print(f"doping / density of states: {doping/n_valence:.4f}")
print("done: every assertion held")
```

Output:

```
oxide thickness: 10.0 nm
ratios low, high: 0.50, 0.40
relative permittivity oxide, Si: 3.9, 11.7
temperature: 300 K; kT/q: 25.85 mV
oxide capacitance: 0.3453 uF/cm2
C_ox/q: 2.1553e+12 1/(cm2 eV)
S_low, S_high: 0.3453, 0.2302 uF/cm2
trap capacitance: 0.1151 uF/cm2
TRAP DENSITY: 7.184e+11 1/(cm2 eV)
plain subtraction gives: 2.155e+11 1/(cm2 eV)
simulated ratios low, high: 0.50000, 0.40000
worst recovery error, parabola: 2.0e-06
thermal smearing excess, parabola: 2.22 %
acceptor doping: 2.0e+17 1/cm3
intrinsic density: 1.0e+10 1/cm3; gap: 1.12 eV
depletion width: 45.0 nm
band bending solved, by hand: 0.3390, 0.3390 V
bulk Fermi potential: 0.4346 V
probed energy from midgap: -0.096 eV
cross-section: 1e-16 cm2
thermal speed: 1e+07 cm/s
surface hole density: 4.03e+11 1/cm3
trap time: 2.48 ms
frequencies low, high: 1, 1000000 Hz
omega*tau low: 0.0156
omega*tau high: 1.558e+04
doping 5e+16 1/cm3: bending 0.100 V, omega*tau high 6.11, found/true 0.7526
doping 1e+17 1/cm3: bending 0.182 V, omega*tau high 72.1, found/true 0.9777
doping 2e+17 1/cm3: bending 0.339 V, omega*tau high 1.56e+04, found/true 0.9998
rate equation in, out of phase: 0.4163, -0.3838
low ratio +0.01: 8.064e+11 1/(cm2 eV)
high ratio +0.01: 6.575e+11 1/(cm2 eV)
classical accumulation plateau at -2 V / C_ox: 0.9735
density if plateau used as C_ox: 7.522e+11 1/(cm2 eV)
area: 1e-03 cm2; series resistance: 50 ohm
density with resistance: 7.229e+11 1/(cm2 eV)
inversion onset bending: 0.869 V
false density there, no traps: 8.49e+11 1/(cm2 eV)
oxide field bound: 0.79 MV/cm
rough breakdown field: 10 MV/cm
barrier: 3.1 eV; tunnel mass: 0.4 m_e
tunnelling exponent: 106
acceptor depth: 45 meV
bulk ionized fraction: 0.882
Fermi potential shift from it: -3.3 mV
valence-band density of states: 3e+19 1/cm3
doping / density of states: 0.0067
done: every assertion held
```
